# Valley-orbit splitting of a donor with six conduction valleys: a program that tests the result

```python
# Result under test: six donor valley states (+x,-x,+y,-y,+z,-z) at a site of
# Td symmetry, with diagonal element D, opposite-valley coupling g and
# perpendicular-valley coupling f, have the levels
#   A1: D+g+4f (once),  E: D+g-2f (twice),  T2: D-g (three times).
# The matrix is also built from Bloch functions of a model diamond crystal.
# Units: Rydberg atomic units (energy Ry, length bohr, kinetic energy k^2).
import itertools
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar

RY_EV = constants.value('Rydberg constant times hc in eV')
valleys = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                    [0, -1, 0], [0, 0, 1], [0, 0, -1]])
dots = valleys @ valleys.T
same, opposite, perpendicular = dots == 1, dots == -1, dots == 0


def valley_matrix(D, g, f):
    return D * same + g * opposite + f * perpendicular


def closed_levels(D, g, f):
    return D + g + 4 * f, D + g - 2 * f, D - g


def sorted_levels(a1, e, t2):
    return np.sort([a1, e, e, t2, t2, t2])


# --- symbolic characteristic polynomial
Ds, gs, fs, lam = sp.symbols('D g f lam')
pick = {1: Ds, -1: gs, 0: fs}
symbolic = sp.Matrix(6, 6, lambda i, j: pick[int(dots[i, j])])
a1s, es, t2s = closed_levels(Ds, gs, fs)
poly = symbolic.charpoly(lam).as_expr()
assert sp.expand(poly - (lam - a1s) * (lam - es)**2 * (lam - t2s)**3) == 0

# --- the 24 operations of Td and their action on the valleys
operations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            R = np.zeros((3, 3), dtype=int)
            for row in range(3):
                R[row, perm[row]] = signs[row]
            operations.append(R)
assert len(operations) == 24


def valley_images(R):
    return [int(np.where((valleys == R @ v).all(axis=1))[0][0])
            for v in valleys]


permutations = []
for R in operations:
    P = np.zeros((6, 6))
    P[valley_images(R), np.arange(6)] = 1
    permutations.append(P)
# number of independent matrices that commute with every operation
constraints = np.vstack([np.kron(P, np.eye(6)) - np.kron(np.eye(6), P.T)
                         for P in permutations])
free_parameters = 36 - np.linalg.matrix_rank(constraints)
assert free_parameters == 3

# --- symmetry labels from characters of numerically found eigenspaces
energies, vectors = np.linalg.eigh(valley_matrix(0.0, -1.0, -2.5))
assert np.allclose(energies, [-11, 1, 1, 1, 4, 4])
triplet, doublet = vectors[:, 1:4], vectors[:, 4:6]
for R, P in zip(operations, permutations):
    assert np.isclose(np.trace(triplet.T @ P @ triplet), np.trace(R))
    assert np.isclose(np.trace(doublet.T @ P @ doublet), np.trace(R**2) - 1)

# --- overlap formula and the condition for A1 to be lowest
H_try, S_try = valley_matrix(-3.0, -0.4, -0.7), valley_matrix(1.0, 0.05, -0.03)
ratios = [h / s for h, s in zip(closed_levels(-3.0, -0.4, -0.7),
                                closed_levels(1.0, 0.05, -0.03))]
assert np.allclose(eigh(H_try, S_try, eigvals_only=True),
                   sorted_levels(*ratios))
rng = np.random.default_rng(4)
for g_try, f_try in rng.uniform(-1, 1, (300, 2)):
    lowest = np.linalg.eigh(valley_matrix(0.0, g_try, f_try))[1][:, 0]
    is_uniform = abs(lowest.sum())**2 / 6 > 0.999
    assert is_uniform == (f_try < 0 and g_try + 2 * f_try < 0)

# --- model diamond crystal, origin on an atom, second atom at a/4 (1,1,1)
lattice = 10.0
unit_k = 2 * np.pi / lattice
form_factor = {3: -0.20, 8: 0.05, 11: 0.08}
G = np.array([v for v in itertools.product(range(-4, 5), repeat=3)
              if len({c % 2 for c in v}) == 1 and np.dot(v, v) <= 20])
dG = G[:, None, :] - G[None, :, :]
dG_squared = (dG**2).sum(axis=2)
crystal = np.zeros(dG_squared.shape, dtype=complex)
for shell, strength in form_factor.items():
    crystal += strength * (dG_squared == shell)
crystal *= (1 + np.exp(-0.5j * np.pi * dG.sum(axis=2))) / 2


def bands(k):
    kinetic = unit_k**2 * ((G + np.asarray(k))**2).sum(axis=1)
    return np.linalg.eigh(crystal + np.diag(kinetic))


def conduction(k):
    return bands(k)[0][4]


search = minimize_scalar(lambda s: conduction([s, 0, 0]), bounds=(0.5, 1.0),
                         method='bounded', options={'xatol': 1e-6})
k0 = search.x
assert 0.55 < k0 < 0.99
assert search.fun < min(conduction([0, 0, 0]), conduction([1, 0, 0]),
                        conduction([0.5, 0.5, 0.5]))

coefficients, site_amplitudes = [], []
for v in valleys:
    e_k, c_k = bands(k0 * v)
    assert min(e_k[4] - e_k[3], e_k[5] - e_k[4]) > 1e-4   # nondegenerate
    c = c_k[:, 4]
    at_site = c.sum()
    assert abs(at_site) > 0.02
    coefficients.append(c * np.conj(at_site) / abs(at_site))
    site_amplitudes.append(abs(at_site))
site_amplitudes = np.array(site_amplitudes)
waves = [unit_k * (G + k0 * v) for v in valleys]


def bloch(j, r):
    return coefficients[j] @ np.exp(1j * waves[j] @ r)


# Td permutes the Bloch functions without extra phases
point = np.array([0.7, -1.9, 3.1])
for R in operations:
    for j, image in enumerate(valley_images(R)):
        assert abs(bloch(image, R @ point) - bloch(j, point)) < 1e-8

# --- defect: Gaussian wells on the donor and on its four neighbours
width, depth_site, depth_neighbour = 2.0, 2.0, 0.2
radius_t, radius_l = 45.0, 25.0
neighbours = lattice / 4 * np.array([[1, 1, 1], [1, -1, -1],
                                     [-1, 1, -1], [-1, -1, 1]])
centres = np.vstack([np.zeros(3), neighbours])
strengths = np.array([-depth_site] + [-depth_neighbour] * 4)
envelope_norm = np.pi * radius_t**2 * radius_l


def grid_matrix(step, use_envelope):
    n = int(round(12 / step))
    x = step * np.arange(-n, n + 1)
    X, Y, Z = np.meshgrid(x, x, x, indexing='ij')
    U = sum(s * np.exp(-((X - c[0])**2 + (Y - c[1])**2 + (Z - c[2])**2)
                       / width**2) for s, c in zip(strengths, centres))
    states = []
    for j, v in enumerate(valleys):
        ex, ey, ez = [np.exp(1j * np.outer(waves[j][:, i], x))
                      for i in range(3)]
        psi = np.einsum('gx,gy,gz->xyz', coefficients[j][:, None] * ex,
                        ey, ez, optimize=True)
        if use_envelope:
            lengths = np.where(v != 0, radius_l, radius_t)
            s = np.sqrt((X / lengths[0])**2 + (Y / lengths[1])**2
                        + (Z / lengths[2])**2)
            psi = psi * np.exp(-s) / np.sqrt(envelope_norm)
        states.append(psi.ravel())
    states = np.array(states)
    return step**3 * (states.conj() * U.ravel()) @ states.T


def plane_wave_matrix(positions, depths, w):
    M = np.zeros((6, 6), dtype=complex)
    for i in range(6):
        for j in range(6):
            q = waves[j][None, :, :] - waves[i][:, None, :]
            transform = sum(s * np.exp(1j * q @ c)
                            for s, c in zip(depths, positions))
            transform = transform * (np.pi**1.5 * w**3
                                     * np.exp(-(q**2).sum(axis=2) * w**2 / 4))
            M[i, j] = coefficients[i].conj() @ transform @ coefficients[j]
    return M


H = grid_matrix(0.4, True)
scale = abs(H).max()
assert abs(H - grid_matrix(0.5, True)).max() < 1e-4 * scale
bare = plane_wave_matrix(centres, strengths, width)
assert abs(grid_matrix(0.5, False) - bare).max() < 1e-5 * abs(bare).max()

# three real parameters describe the computed matrix
D, g, f = [H[mask].mean().real for mask in (same, opposite, perpendicular)]
pattern_error = abs(H - valley_matrix(D, g, f)).max() / scale
assert pattern_error < 1e-8
numeric, states = np.linalg.eigh(H)
A1, E, T2 = closed_levels(D, g, f)
assert np.allclose(numeric, sorted_levels(A1, E, T2), atol=1e-8 * scale, rtol=0)

# identify numerical levels by eigenvector, then recover D, g, f from them
uniform_weight = abs(states.sum(axis=0))**2 / 6
odd_weight = (abs(states[0::2] - states[1::2])**2).sum(axis=0) / 2
is_a1, is_t2 = uniform_weight > 0.99, odd_weight > 0.99
is_e = ~(is_a1 | is_t2)
assert (is_a1.sum(), is_e.sum(), is_t2.sum()) == (1, 2, 3)
n_a1, n_e, n_t2 = [numeric[m].mean() for m in (is_a1, is_e, is_t2)]
f_back = (n_a1 - n_e) / 6
g_back = f_back + (n_e - n_t2) / 2
D_back = (n_a1 + 2 * n_e + 3 * n_t2) / 6
assert np.allclose([D_back, g_back, f_back], [D, g, f],
                   atol=1e-8 * scale, rtol=0)

# density at the donor relative to one valley
density_ratio = abs(site_amplitudes @ states)**2 / site_amplitudes[0]**2
assert np.isclose(density_ratio[is_a1][0], 6)
assert density_ratio[~is_a1].max() < 1e-8

# contact limit: all matrix elements become equal
contact = plane_wave_matrix(np.zeros((1, 3)), [-1.0], 0.01)
contact_ratio = contact / contact[0, 0]
assert abs(contact_ratio - 1).max() < 0.02

# control: a defect moved off the site loses the threefold degeneracy


def triplet_spread(M):
    e = np.linalg.eigvalsh(M)
    return (e[2:] - e[:-2]).min() / (e[-1] - e[0])


shift = np.array([0.6, 0.3, 0.1])
spread_on = triplet_spread(bare)
spread_off = triplet_spread(plane_wave_matrix(centres + shift, strengths, width))
assert spread_on < 1e-8 and spread_off > 1e-3


# size of the neglected overlaps between valley states
def overlap(i, j, lengths):
    q = waves[j][None, :, :] - waves[i][:, None, :]
    envelope = (1 + ((q * lengths)**2).sum(axis=2) / 4)**-2
    return abs(coefficients[i].conj() @ envelope @ coefficients[j])


overlap_g = overlap(0, 1, np.array([radius_l, radius_t, radius_t]))
mean_radius = (radius_t**2 * radius_l)**(1 / 3)
overlap_f = overlap(0, 2, np.full(3, mean_radius))
assert max(overlap_g, overlap_f) < 0.05

m = 1000.0
print(f"free parameters allowed by Td: {free_parameters}")
print(f"lattice constant: {lattice:.1f} bohr")
for shell, strength in form_factor.items():
    print(f"form factor, squared index {shell}: {strength:.2f} Ry")
print(f"plane waves per valley: {len(G)}")
print(f"valley position: {k0:.4f} x 2pi/a")
print(f"Bloch amplitude at donor (cell rms = 1): {site_amplitudes[0]:.4f}")
print(f"envelope radius, transverse: {radius_t:.1f} bohr")
print(f"envelope radius, longitudinal: {radius_l:.1f} bohr")
print(f"Gaussian width of wells: {width:.1f} bohr")
print(f"well depth on donor: {depth_site:.1f} Ry")
print(f"well depth on each neighbour: {depth_neighbour:.1f} Ry")
print(f"D: {m*D:.5f} mRy")
print(f"g (opposite valleys): {m*g:.5f} mRy")
print(f"f (perpendicular valleys): {m*f:.5f} mRy")
print(f"largest relative deviation from pattern: {pattern_error:.1e}")
print("numerical eigenvalues (mRy):", " ".join(f"{m*e:.5f}" for e in numeric))
for name, level in (("A1", A1), ("E", E), ("T2", T2)):
    print(f"closed form {name}: {m*level:.5f} mRy = {m*level*RY_EV:.3f} meV")
print(f"A1 - E = 6f: {m*(n_a1-n_e):.5f} mRy")
print(f"E - T2 = 2(g-f): {m*(n_e-n_t2):.5f} mRy")
print(f"g + 2f: {m*(g+2*f):.5f} mRy")
print(f"weighted mean of levels: {m*D_back:.5f} mRy")
print(f"A1 density at donor / one valley: {density_ratio[is_a1][0]:.4f}")
print(f"largest E or T2 density ratio: {density_ratio[~is_a1].max():.1e}")
print(f"contact limit g/D: {contact_ratio[0, 1].real:.5f}")
print(f"contact limit f/D: {contact_ratio[0, 2].real:.5f}")
print("defect displacement in control (bohr):", *shift)
print(f"triplet spread / total spread, on site: {spread_on:.1e}")
print(f"triplet spread / total spread, displaced: {spread_off:.4f}")
print(f"overlap of opposite valleys: {overlap_g:.1e}")
print(f"overlap of perpendicular valleys (estimate): {overlap_f:.1e}")
print("every check passed")
```

It prints:

```
free parameters allowed by Td: 3
lattice constant: 10.0 bohr
form factor, squared index 3: -0.20 Ry
form factor, squared index 8: 0.05 Ry
form factor, squared index 11: 0.08 Ry
plane waves per valley: 113
valley position: 0.8662 x 2pi/a
Bloch amplitude at donor (cell rms = 1): 0.8877
envelope radius, transverse: 45.0 bohr
envelope radius, longitudinal: 25.0 bohr
Gaussian width of wells: 2.0 bohr
well depth on donor: 2.0 Ry
well depth on each neighbour: 0.2 Ry
D: -0.61104 mRy
g (opposite valleys): 0.00950 mRy
f (perpendicular valleys): -0.07015 mRy
largest relative deviation from pattern: 2.3e-14
numerical eigenvalues (mRy): -0.88213 -0.62054 -0.62054 -0.62054 -0.46124 -0.46124
closed form A1: -0.88213 mRy = -12.002 meV
closed form E: -0.46124 mRy = -6.275 meV
closed form T2: -0.62054 mRy = -8.443 meV
A1 - E = 6f: -0.42089 mRy
E - T2 = 2(g-f): 0.15930 mRy
g + 2f: -0.13080 mRy
weighted mean of levels: -0.61104 mRy
A1 density at donor / one valley: 6.0000
largest E or T2 density ratio: 2.6e-27
contact limit g/D: 0.99994
contact limit f/D: 0.99997
defect displacement in control (bohr): 0.6 0.3 0.1
triplet spread / total spread, on site: 1.0e-14
triplet spread / total spread, displaced: 0.1466
overlap of opposite valleys: 6.2e-06
overlap of perpendicular valleys (estimate): 5.8e-06
every check passed
```
